# Blackbody depopulation of Rydberg levels from the velocity sum rule: a numerical check

```python
"""Blackbody-induced depopulation of a hydrogen level (n,l), atomic units.

Result under test: the sum Gamma of all thermally induced dipole rates obeys
    Gamma <= G0 = 4 alpha^3 kT / (3 n^2),
and approaches G0 when all important transition frequencies are far below kT.
For l >= 1 also
    G0 - A <= Gamma <= G0 - A + alpha^3 <r^-4> / (9 kT),
where A is the total spontaneous decay rate of the level.
omega = final minus initial energy; strength = m-averaged |<f|r|i>|^2.
Final states come from a Laguerre basis: bound levels and a discretized
continuum. Nuclear motion, fine structure and retardation are left out.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, exprel, gammaln

alpha = const.fine_structure
hartree = const.physical_constants["Hartree energy"][0]
per_second = hartree / const.hbar


def thermal_energy(kelvin):
    return const.k * kelvin / hartree


def laguerre_x(size, a):
    """Matrix of x between normalized Laguerre functions of order a."""
    k = np.arange(size)
    off = -np.sqrt((k[:-1] + 1.0) * (k[:-1] + a + 1.0))
    return np.diag(2.0 * k + a + 1) + np.diag(off, 1) + np.diag(off, -1)


def dipole_matrix(low_l, n, size):
    """<k, low_l+1 | r | m, low_l> for basis functions of exponent 1/n."""
    a = 2 * low_l + 1
    m = np.arange(size, dtype=float)
    change = np.diag(np.sqrt((m + a + 1) * (m + a + 2)))
    change += np.diag(-2 * np.sqrt(m[1:] * (m[1:] + a + 1)), 1)
    change += np.diag(np.sqrt(m[2:] * (m[2:] - 1)), 2)
    return laguerre_x(size, a + 2) @ change * n**2 / 4


def channel(n, l, final_l, size):
    """Final energies and radial dipole integrals for one final l."""
    k = np.arange(size)
    overlap = laguerre_x(size, 2 * final_l + 1) * n / 2
    hamiltonian = np.diag((k + final_l + 1) / n - 1) - overlap / (2 * n**2)
    dip = dipole_matrix(min(l, final_l), n, size)
    m = n - l - 1
    vector = (dip[:, m] if final_l > l else dip[m, :]) / n
    energy, coeff = eigh(hamiltonian, overlap)
    return energy, coeff.T @ vector


def transitions(n, l, size_factor=12):
    """All omega, strengths and final energies from level (n,l)."""
    energies, strengths = [], []
    for final_l in (l - 1, l + 1):
        if final_l >= 0:
            e, radial = channel(n, l, final_l, size_factor * n)
            energies.append(e)
            strengths.append(max(l, final_l) / (2 * l + 1) * radial**2)
    e = np.concatenate(energies)
    return e + 0.5 / n**2, np.concatenate(strengths), e


def induced_rates(omega, strength, kt):
    return 4 / 3 * alpha**3 * kt * omega**2 * strength / exprel(abs(omega) / kt)


def spontaneous_rate(omega, strength):
    down = omega < 0
    return 4 / 3 * alpha**3 * np.sum(abs(omega[down])**3 * strength[down])


def limit_rate(n, kt):
    return 4 * alpha**3 * kt / (3 * n**2)


# Prefactor of the rate: count photon modes in a periodic box of unit side.
axis = np.arange(-35, 36)
mx, my, mz = np.meshgrid(axis, axis, axis, indexing="ij")
length = np.sqrt(mx**2 + my**2 + mz**2)
inside = (length > 28) & (length < 34)
mode_omega = 2 * np.pi * length[inside] / alpha
sin_squared = 1 - (mz[inside] / length[inside])**2
w1, w2 = 2 * np.pi * 28 / alpha, 2 * np.pi * 34 / alpha
counted = 2 * np.pi * np.sum(2 * np.pi * mode_omega * sin_squared) / (w2 - w1)
formula = 4 / 3 * alpha**3 * (w2**4 - w1**4) / (4 * (w2 - w1))
mode_ratio = counted / formula
assert abs(mode_ratio - 1) < 0.01  # finite number of modes in the shell

# Radial functions from their definition, on a grid uniform in sqrt(r).
root = np.linspace(0, 110, 20001)[1:]
r = root**2
weight = 2 * root * (root[1] - root[0])


def radial_function(n, l):
    x = 2 * r / n
    log_norm = 0.5 * (3 * np.log(2 / n) + gammaln(n - l)
                      - np.log(2 * n) - gammaln(n + l + 1))
    envelope = np.exp(log_norm - x / 2 + l * np.log(x))
    return r * envelope * eval_genlaguerre(n - l - 1, 2 * l + 1, x)


n0, temperature = 30, 300.0
kt = thermal_energy(temperature)
g0 = limit_rate(n0, kt)

initial = radial_function(n0, 1)
worst = 0.0
for final_l in (0, 2):
    basis_energy, basis_radial = channel(n0, 1, final_l, 12 * n0)
    for nf in range(final_l + 1, 61):
        direct = np.sum(weight * r * initial * radial_function(nf, final_l))
        index = nf - final_l - 1
        assert abs(basis_energy[index] + 0.5 / nf**2) < 1e-8
        worst = max(worst, abs(basis_radial[index]**2 / direct**2 - 1))
assert worst < 1e-5

print(f"kT at {temperature:.0f} K = {kt:.6e} hartree")
print(f"n = {n0}: kT n^3 = {kt * n0**3:.3f} (dimensionless)")
print(f"G0 = {g0:.5e} a.u. = {g0 * per_second:.5e} s^-1")
print(f"mode count / rate prefactor = {mode_ratio:.5f}")
print(f"largest relative error of squared radial integrals = {worst:.1e}")

print("n=30, 300 K: l, Gamma (s^-1), Gamma/G0, A (s^-1), (Gamma+A)/G0")
levels, results = {}, {}
for l in (0, 1, 2, 5, 10, 29):
    omega, strength, energy = levels[l] = transitions(n0, l)
    gamma = induced_rates(omega, strength, kt).sum()
    decay = spontaneous_rate(omega, strength)
    results[l] = (gamma, decay)
    print(f"  {l:2d}  {gamma * per_second:.5e}  {gamma / g0:.5f}"
          f"  {decay * per_second:.4e}  {(gamma + decay) / g0:.5f}")
    assert gamma < g0

print("n=30: l, sum f, n^2 sum omega^2|r|^2, basis-dependent share of it above kT")
high_share = {}
for l, (omega, strength, energy) in levels.items():
    trk = 2 / 3 * np.sum(omega * strength)
    velocity = np.sum(omega**2 * strength)
    above = abs(omega) > kt
    high_share[l] = np.sum((omega**2 * strength)[above]) / velocity
    print(f"  {l:2d}  {trk:.6f}  {n0**2 * velocity:.6f}  {high_share[l]:.5f}")
    assert abs(trk - 1) < 1e-3
    # the s level has the slowest high-energy tail in a finite basis
    assert abs(n0**2 * velocity - 1) < (5e-3 if l == 0 else 1e-3)
assert high_share[1] > high_share[5] > high_share[29]

# Cubic sum vanishes for l >= 1; low l has slower high-energy tails.
for l, tolerance in ((1, 3e-2), (2, 5e-3), (5, 1e-4), (10, 1e-4), (29, 1e-4)):
    omega, strength, energy = levels[l]
    signed = np.sum(omega**3 * strength)
    assert abs(signed) < tolerance * np.sum(abs(omega)**3 * strength)

# Quartic sum and the two-sided bounds, with <r^-4> from quadrature.
print("n=30, 300 K: l, lower bound/G0, Gamma/G0, upper bound/G0")
for l in (5, 10, 29):
    omega, strength, energy = levels[l]
    inverse_fourth = np.sum(weight * radial_function(n0, l)**2 / r**4)
    assert abs(np.sum(omega**4 * strength) / inverse_fourth - 1) < 1e-3
    gamma, decay = results[l]
    lower = g0 - decay
    upper = lower + alpha**3 * inverse_fourth / (9 * kt)
    assert lower - 1e-6 * g0 < gamma < upper + 1e-6 * g0
    print(f"  {l:2d}  {lower / g0:.6f}  {gamma / g0:.6f}  {upper / g0:.6f}")

# Where the induced rate of the 30p level goes.
omega, strength, energy = levels[1]
rates = induced_rates(omega, strength, kt)
down = rates[omega < -1e-9].sum()
ionizing = rates[energy > 0].sum()
up_bound = rates[(omega > 1e-9) & (energy < 0)].sum()
assert abs((down + up_bound + ionizing) / rates.sum() - 1) < 1e-8
omega2, strength2, energy2 = transitions(n0, 1, 16)
rates2 = induced_rates(omega2, strength2, kt)
assert abs(rates2.sum() / rates.sum() - 1) < 1e-5
# the discretized continuum blurs the ionization threshold slightly
assert abs(rates2[energy2 > 0].sum() / ionizing - 1) < 0.03
print(f"30p, 300 K: downward part = {down * per_second:.4e} s^-1")
print(f"30p, 300 K: upward bound part = {up_bound * per_second:.4e} s^-1")
print(f"30p, 300 K: ionizing part = {ionizing * per_second:.2e} s^-1")
for nf in (29, 31):
    chosen = abs(energy + 0.5 / nf**2) < 1e-8
    part = rates[chosen].sum()
    print(f"30p to n={nf}: {part * per_second:.4e} s^-1,"
          f" share of Gamma {part / rates.sum():.4f}")

previous = 0.0
for kelvin in (300.0, 3000.0, 30000.0):
    hot = thermal_energy(kelvin)
    ratio = induced_rates(omega, strength, hot).sum() / limit_rate(n0, hot)
    print(f"30p at {kelvin:.0f} K: Gamma/G0 = {ratio:.5f}")
    assert previous < ratio < 1
    previous = ratio

print("300 K: n, G0 (s^-1), Gamma/G0 for p, n(1-Gamma/G0) for p, circular")
scaled_deficit = {}
for n in (10, 20, 40, 80):
    pair = []
    for l in (1, n - 1):
        omega, strength, energy = transitions(n, l)
        pair.append(induced_rates(omega, strength, kt).sum()
                    / limit_rate(n, kt))
    scaled_deficit[n] = n * (1 - pair[0])
    print(f"  {n:2d}  {limit_rate(n, kt) * per_second:.4e}  {pair[0]:.5f}"
          f"  {scaled_deficit[n]:.3f}  {pair[1]:.6f}")
    assert pair[0] < 1 and pair[1] < 1
# 1/n law holds up to corrections of relative order (n^3 kT)^(-2/3)
assert abs(scaled_deficit[80] / scaled_deficit[40] - 1) < 0.15

print("tests ok")
```

Printed output:

```
kT at 300 K = 9.500435e-04 hartree
n = 30: kT n^3 = 25.651 (dimensionless)
G0 = 5.46935e-13 a.u. = 2.26110e+04 s^-1
mode count / rate prefactor = 0.99653
largest relative error of squared radial integrals = 1.9e-10
n=30, 300 K: l, Gamma (s^-1), Gamma/G0, A (s^-1), (Gamma+A)/G0
   0  1.46153e+04  0.64638  2.1102e+04  1.57965
   1  1.47785e+04  0.65360  2.0109e+05  9.54713
   2  1.50932e+04  0.66751  7.0457e+04  3.78356
   5  1.66861e+04  0.73796  1.4214e+04  1.36659
  10  1.95232e+04  0.86344  3.7941e+03  1.03123
  29  2.21583e+04  0.97998  4.5587e+02  1.00014
n=30: l, sum f, n^2 sum omega^2|r|^2, basis-dependent share of it above kT
   0  1.000000  0.999886  0.33443
   1  1.000000  0.999999  0.32734
   2  1.000000  1.000000  0.31438
   5  1.000000  1.000000  0.24180
  10  1.000000  1.000000  0.08612
  29  1.000000  1.000000  0.00000
n=30, 300 K: l, lower bound/G0, Gamma/G0, upper bound/G0
   5  0.371372  0.737963  1.317260
  10  0.832201  0.863436  0.867295
  29  0.979838  0.979979  0.979979
30p, 300 K: downward part = 6.2127e+03 s^-1
30p, 300 K: upward bound part = 7.3080e+03 s^-1
30p, 300 K: ionizing part = 1.26e+03 s^-1
30p to n=29: 2.2220e+03 s^-1, share of Gamma 0.1504
30p to n=31: 2.4926e+03 s^-1, share of Gamma 0.1687
30p at 300 K: Gamma/G0 = 0.65360
30p at 3000 K: Gamma/G0 = 0.85206
30p at 30000 K: Gamma/G0 = 0.95246
300 K: n, G0 (s^-1), Gamma/G0 for p, n(1-Gamma/G0) for p, circular
  10  2.0350e+05  0.18076  8.192  0.536486
  20  5.0875e+04  0.50480  9.904  0.932457
  40  1.2719e+04  0.73496  10.602  0.991591
  80  3.1797e+03  0.86439  10.849  0.998959
tests ok
```
